\section*{Solution key: sound peaks of the FPUT $\alpha\beta$ chain, limits and scaling}

\textbf{Model and conventions.} The chain has unit mass, stretches $r_j=q_{j+1}-q_j$ and potential
\begin{equation}
V(r)=\tfrac12 r^2+\tfrac{\alpha}{3}r^3+\tfrac{\beta}{4}r^4,\qquad \beta>0,\quad \alpha^2<3\beta .
\end{equation}
Each site has the equilibrium weight $e^{-bE}$ with $E=p^2/2+W$, $W=V+Pr$ and $b=1/k_BT$; below, $T$ stands for $k_BT=1/b$. Brackets $\langle A;B\rangle$ are covariances, $\ell=\langle r\rangle$, $u$ is the mean momentum and $e$ the energy per site. Distance $x$ counts sites. Subscript $S$ means fixed entropy.

Fluctuating hydrodynamics is taken with these premises: each sound mode $\sigma=\pm1$, scaled to unit variance per site, evolves independently of the other modes by
\begin{equation}
\partial_t\phi_\sigma+\partial_x\left(\sigma c\,\phi_\sigma+G_\sigma\phi_\sigma^2-D\,\partial_x\phi_\sigma+\sqrt{2D}\,\xi_\sigma\right)=0,
\end{equation}
with unit white noise $\xi_\sigma$ and $G_\sigma\neq0$. Its long-time correlation is
\begin{equation}
(\lambda_st)^{-2/3}f_{\rm KPZ}\!\left(\frac{x-\sigma ct}{(\lambda_st)^{2/3}}\right),\qquad \lambda_s=2\sqrt2\,|G_\sigma| ,
\end{equation}
where $f_{\rm KPZ}$ is the stationary KPZ scaling function of Pr\"ahofer and Spohn, normalised to unit area.

\subsection*{Part 1. Express $c$ and $\lambda_s$ by single-site averages. [6 marks]}

\textbf{Sound speed.} The entropy per site is $s=\ln Z+b\langle E\rangle$ up to a constant, so $ds=b(d\langle E\rangle-\ell\,dP)$. Setting $ds=0$ gives
\begin{equation}
\left(\frac{\partial b}{\partial P}\right)_S=-b\mu,\qquad \mu=\frac{\langle r;W\rangle}{A},\qquad A=\frac1{2b^2}+\langle W;W\rangle .
\end{equation}
Along the isentrope the logarithm of the weight therefore changes at the rate $-b\zeta$, up to a constant, with $\zeta=r-\mu E$. Since $\langle\zeta;E\rangle=0$,
\begin{equation}
\frac1{c^2}=-\left(\frac{\partial\ell}{\partial P}\right)_S=b\langle\zeta;\zeta\rangle=b\left(\langle r;r\rangle-\frac{\langle r;W\rangle^2}{A}\right).
\end{equation}
The determinant $\langle r;r\rangle\langle W;W\rangle-\langle r;W\rangle^2$ is unchanged when $W$ is replaced by $V$. Hence
\begin{equation}
c^2=\frac{A}{\Gamma},\qquad \Gamma=b\left(\langle r;r\rangle\langle V;V\rangle-\langle r;V\rangle^2\right)+\frac{\langle r;r\rangle}{2b}.
\end{equation}

\textbf{Self-coupling.} The Euler currents of $(\ell,u,e)$ are $(-u,\;P(\ell,e-u^2/2),\;uP)$. Linearised at $u=0$, they give the sound modes
\begin{equation}
\phi_\sigma=\frac{\sqrt{b/2}}{c}\left(P_\ell\,\delta\ell+\sigma c\,u+P_e\,\delta e\right),\qquad
(\delta\ell,u,\delta e)=\frac{\phi_\sigma}{c\sqrt{2b}}\,(-1,\sigma c,P).
\end{equation}
The two modes are uncorrelated, so $P_\ell\delta\ell+P_e\delta e$ has the same variance $c^2/b$ as $cu$, which fixes the prefactor. With $a=\phi_\sigma/(c\sqrt{2b})$, the second-order parts of the momentum and energy currents are
\begin{equation}
\tfrac12a^2\left(P_{\ell\ell}-2PP_{\ell e}+P^2P_{ee}-c^2P_e\right),\qquad \sigma c^3a^2 .
\end{equation}
Projecting them on $\phi_\sigma$ gives
\begin{equation}
G_\sigma=\frac{\sigma}{4\sqrt{2b}\,c^2}\left(\frac{\partial^2P}{\partial\ell^2}\right)_S,\qquad
\lambda_s=\frac{1}{2\sqrt b}\left|\left(\frac{\partial c^2}{\partial P}\right)_S\right| .
\end{equation}
Differentiating $1/c^2=b\langle\zeta;\zeta\rangle$ along the isentrope, with $K_3$ the third central moment of $\zeta$, yields
\begin{equation}
\lambda_s=\frac1{2\sqrt b}\left|b^2c^4K_3+3\mu c^2\right| .
\end{equation}

\subsection*{Part 2. Reduce the number of parameters. [4 marks]}

\textbf{Peak width.} Unit variance per site gives $\phi$ the dimension $x^{-1/2}$, so $G$ has dimension $x^{3/2}/t$. The one length formed from $G$ and $t$ is $(|G|t)^{2/3}$.

\textbf{Potential.} The shift $r=y-\alpha/(3\beta)$ removes the cubic term. Up to a constant,
\begin{equation}
W=\tfrac{\beta}{4}y^4+\tfrac{\kappa}{2}y^2+\Pi y,\quad \kappa=1-\frac{\alpha^2}{3\beta},\quad \Pi=P-P_*,\quad P_*=\frac{\alpha}{3\beta}-\frac{2\alpha^3}{27\beta^2}.
\end{equation}
Measuring $y$ in $\sqrt{\kappa/\beta}$, energy in $\kappa^2/\beta$ and time in $\kappa^{-1/2}$ leaves two groups:
\begin{equation}
\theta=\frac{\beta T}{\kappa^2},\quad h=\frac{\sqrt\beta\,\Pi}{\kappa^{3/2}},\qquad c^2=\kappa\,\hat c^2(\theta,h),\quad \lambda_s=\sqrt\kappa\,\hat\lambda(\theta,h).
\end{equation}
Reflection of $y$ makes $\hat c^2$ even in $h$. The isentropic slope of $c^2$ then vanishes at $h=0$, so $\lambda_s=0$ at $P=P_*$ for every temperature, and the KPZ premise $G_\sigma\neq0$ fails there.

\subsection*{Part 3. Low temperature, $\theta\to0$ at fixed $h$. [5 marks]}

Let $U=y^4/4+y^2/2$, let $y_0$ solve $y_0^3+y_0+h=0$, and put $k_2=1+3y_0^2$, $k_3=6y_0$, $k_4=6$. Laplace's method gives, at mean stretch $\ell$,
\begin{equation}
s=\ln\theta-\tfrac12\ln U''(\ell)+\text{const}+O(\theta),\qquad e=U(\ell)+\theta+O(\theta^2).
\end{equation}
On an isentrope $\theta\propto\sqrt{U''}$ to this order, hence
\begin{equation}
\hat c^2=\left(\frac{\partial^2e}{\partial\ell^2}\right)_S=U''+\theta\,\frac{(\sqrt{U''})''}{\sqrt{U''}}+O(\theta^2),\qquad \ell=y_0-\frac{\theta k_3}{2k_2^2}+O(\theta^2).
\end{equation}
Expanding about $y_0$, and using $\hat\lambda=\sqrt\theta\,|(\partial_\ell\hat c^2)_S|/(2\hat c^2)$,
\begin{align}
\hat c^2&=k_2+\theta\left(\frac{k_4}{2k_2}-\frac{3k_3^2}{4k_2^2}\right)+O(\theta^2),\\
\hat\lambda&=\sqrt\theta\,\frac{|k_3|}{2k_2}\left[1+\theta\left(\frac{9k_3^2}{8k_2^3}-\frac{7k_4}{4k_2^2}\right)+O(\theta^2)\right].
\end{align}

\subsection*{Part 4. Weak bias and high temperature. [6 marks]}

\textbf{Weak bias, $h\to0$ at fixed $\theta$.} Let $m_n=\langle y^n\rangle$ at $h=0$. There $\hat c^2=\theta/m_2$. To first order in $h$,
\begin{equation}
\mu=h\,\frac{m_2-\langle y^2;U\rangle/\theta}{\theta^2/2+\langle U;U\rangle},\qquad K_3=-\frac h\theta(m_4-3m_2^2)-3\mu\langle y^2;U\rangle .
\end{equation}
Insertion in the result of Part 1 gives
\begin{equation}
\hat\lambda=\frac{|h|\,|J|}{2\sqrt\theta},\qquad J=3-\frac{m_4}{m_2^2}+\frac{3\left(1-\langle y^2;U\rangle/(\theta m_2)\right)^2}{\tfrac12+\langle U;U\rangle/\theta^2}.
\end{equation}

\textbf{High temperature, $\theta\to\infty$.} Put $y=\theta^{1/4}x$. The exponent becomes $x^4/4+x^2/(2\sqrt\theta)+h\theta^{-3/4}x$. For the quartic part alone $\langle x^4\rangle=1$ and $\langle x^2\rangle=1/q$, with
\begin{equation}
q=\frac{\Gamma(1/4)}{2\,\Gamma(3/4)}=1.479.
\end{equation}
First order in the quadratic term and second order in the linear term give
\begin{equation}
\hat c^2\simeq q\sqrt\theta+\frac{q^2-1}{2}+\left(\frac{11}{6}-\frac{q^2}{2}\right)\frac{h^2}{\theta}.
\end{equation}
The same expansion of $J$, with the virial theorem $\langle x^4\rangle+\langle x^2\rangle/\sqrt\theta=1$ at $h=0$, gives
\begin{equation}
\hat\lambda\simeq\frac{|h|}{2\sqrt\theta}\left[4-q^2-\frac1{\sqrt\theta}\left(q^3-q-\frac{5}{6q}\right)\right].
\end{equation}
Both forms require $\theta\gg1$ and $h^2\ll\theta^{3/2}$.

\subsection*{Part 5. Strong bias, and the original parameters. [5 marks]}

For $|h|\to\infty$ at fixed $\theta$, the scaling $y=|h|^{1/3}z$ gives the effective temperature $\theta|h|^{-4/3}\to0$, so Part 3 applies. With $|y_0|+|y_0|^3=|h|$,
\begin{align}
\hat c^2&\simeq3|h|^{2/3}-1+\left(\tfrac13-2\theta\right)|h|^{-2/3},\\
\hat\lambda&\simeq\sqrt\theta\,|h|^{-1/3}\left[1+\frac{3\theta-1}{9|h|^{4/3}}\right].
\end{align}

The limits in the original parameters follow by substitution.
\begin{itemize}
\item $T\to0$ and $T\to\infty$ are Parts 3 and 4. $P\to P_*$ is weak bias, and $P\to\pm\infty$ is strong bias.
\item $\beta\to0$ with $\alpha=0$: $c^2\simeq1+3\beta(T+P^2)$ and $\lambda_s\simeq3\beta\sqrt T\,|P|$.
\item $\beta\to\infty$ with $\alpha$, $T$ and $P\neq0$ fixed: $c^2\simeq q\sqrt{\beta T}+\frac{q^2-1}2+\left(\frac{11}6-\frac{q^2}2\right)\frac{P^2}T$ and $\lambda_s\simeq(4-q^2)|P|/(2\sqrt T)$, with relative corrections to $\lambda_s$ of order $\beta^{-1/2}$.
\item $\alpha\to0$: $\Pi\simeq P-\alpha/(3\beta)$, while $\kappa$ changes at order $\alpha^2$. At $P=0$ the coupling is thus linear in $|\alpha|$.
\item $\alpha^2\to3\beta$ with $\Pi\neq0$: $\kappa\to0$, and the one remaining group is $\theta/|h|^{4/3}=\beta^{1/3}T/|\Pi|^{4/3}$.
\end{itemize}

\subsection*{Part 6. Locate the crossovers. [4 marks]}

A crossover is defined as the point where two leading forms are equal. Cold and hot forms meet at
\begin{equation}
\theta_c=\frac{k_2^2}{q^2}\ \ (\text{for }\hat c^2),\qquad \theta_\lambda=(4-q^2)\frac{|h|k_2}{|k_3|}\ \ (\text{for }\hat\lambda).
\end{equation}
For $h\to0$ these tend to $1/q^2=0.457$ and $(4-q^2)/6=0.302$. For strong bias both grow as $|h|^{4/3}$. In the weak-bias range $\hat\lambda/|h|$ rises as $3\sqrt\theta$ when cold and falls as $\theta^{-1/2}$ when hot, so it has a maximum in between.

In the cold range $\hat\lambda/\sqrt\theta=3|y_0|/(1+3y_0^2)$ is largest at $|y_0|=1/\sqrt3$, that is, at $|h|=4/(3\sqrt3)=0.770$, where it equals $\sqrt3/2$.

Two crossovers lie in time. The KPZ width equals the travelled distance $ct$ at $t_1$, and it equals the diffusive width $\sqrt{2Dt}$ at $t_2$:
\begin{equation}
t_1=\frac{\lambda_s^2}{c^3},\qquad t_2=\frac{(2D)^3}{\lambda_s^4}.
\end{equation}
Near $P_*$, $t_2$ diverges as $|P-P_*|^{-4}$ wherever $J\neq0$.

\subsection*{Part 7. Evaluate at $b=1$, $P=1$. [5 marks]}

The model parameters $\alpha=1$, $\beta=2$ and $D=1$ are assumed. Then $\kappa=0.833$, $P_*=0.148$, $\theta=2.88$ and $h=1.58$. Quadrature of the averages in Part 1 gives the first row; the other rows evaluate the limiting forms.

\begin{center}
\begin{tabular}{lcc}
 & $c^2$ & $\lambda_s$\\ \hline
Part 1, full averages & 2.99 & 0.462\\
Part 3, leading terms & 2.80 & 1.23\\
Part 4, with corrections & 3.12 & 0.472
\end{tabular}
\end{center}

The sound speed is $c=1.73$ sites per unit time. The crossovers are $\theta_\lambda=1.81$ and $\theta_c=5.15$, or temperatures $T=0.629$ and $T=1.79$. The chain lies between them: above the crossover of the coupling and below that of the sound speed. The first cold correction to $c^2$ exceeds half of its leading term, so the cold series is not in its small-correction range here.

The times are $t_1=0.0413$ and $t_2=176$. At $t=10000$, later than both, the peaks are centred at $x=\pm ct$ with $ct=1.73 \times 10^{4}$ sites, and their width scale is $(\lambda_st)^{2/3}=277$ sites. Eightfold time gives fourfold width and one quarter of the height.